# Correlation kinetic energy from uniform coordinate scaling of the density: test program

```python
"""
Result under test, for the uniformly scaled density n_g(r) = g^3 n(g r):
    Tc[n] = D - Ec[n],   Uc[n] = 2 Ec[n] - D,   D = d Ec[n_g] / dg at g = 1.
F[n]  : minimum of <T + V> over wavefunctions with density n (V = Coulomb repulsion)
Ts[n] : the same minimum for <T> alone;  EH, Ex : Hartree and exchange energy
Ec = F - Ts - EH - Ex;  Tc and Uc are its kinetic and repulsion parts.

System: two electrons (singlet) in a harmonic well with hbar*omega = 1/2 hartree.
Its exact ground state is (1 + r/2) exp(-r^2/8 - R^2/2), where r is the distance
between the electrons and R the distance of their midpoint from the centre.
Internal units: hbar = electron mass = e^2/(4 pi eps0) = 1.  Output is in eV.

Direct side : Tc, Uc, Ec from the exact wavefunction and its density.
Scaling side: F[n_g] = max over v of { E[v] - integral v n_g }, with E[v] the
interacting ground-state energy in a fixed correlated basis that is never scaled.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.constants import physical_constants, e as elementary_charge

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_NM = physical_constants["Bohr radius"][0] * 1e9
OMEGA = 0.5


def gauss(count, upper):
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * upper * (x + 1), 0.5 * upper * w


# ---------- the closed-form state solves the Schroedinger equation ----------
x = sp.symbols("x", positive=True)
w2 = sp.Rational(1, 4)                      # omega squared
rel = (1 + x / 2) * sp.exp(-x**2 / 8)
com = sp.exp(-x**2 / 2)


def laplacian(f):
    return sp.diff(f, x, 2) + 2 * sp.diff(f, x) / x


e_rel = sp.simplify(-laplacian(rel) / rel + w2 * x**2 / 4 + 1 / x)
e_com = sp.simplify(-laplacian(com) / com / 4 + w2 * x**2)
assert e_rel.is_number and e_com.is_number  # constant local energies, no nodes
E_exact = float(e_rel + e_com)

# ---------- exact expectation values by quadrature ----------
phi = sp.lambdify(x, rel, "numpy")
dphi = sp.lambdify(x, sp.diff(rel, x), "numpy")


def integrate(f):
    return quad(f, 0, 25, epsabs=1e-13, epsrel=1e-12, limit=200)[0]


norm_rel = integrate(lambda r: r**2 * phi(r)**2)
norm_com = integrate(lambda R: R**2 * np.exp(-R**2))
T_exact = (integrate(lambda r: r**2 * dphi(r)**2) / norm_rel
           + 0.25 * integrate(lambda R: R**4 * np.exp(-R**2)) / norm_com)
V_exact = integrate(lambda r: r * phi(r)**2) / norm_rel

# ---------- exact density and its logarithmic derivative ----------
s_nodes, s_weights = gauss(160, 22.0)
kernel = s_weights * s_nodes * (1 + s_nodes / 2)**2
PREFACTOR = 2 * 2 * np.pi / ((4 * np.pi)**2 * norm_rel * norm_com)


def density(r):
    """Density of the exact state and n'/n, for an array of radii."""
    flat = np.ravel(r)[:, None]
    near = np.exp(-0.5 * (s_nodes - flat)**2)
    far = np.exp(-0.5 * (s_nodes + flat)**2)
    G = (near - far) @ kernel
    dG = ((s_nodes - flat) * near + (s_nodes + flat) * far) @ kernel
    q = flat[:, 0]
    n = PREFACTOR * np.exp(-0.5 * q**2) * G / q
    return n.reshape(np.shape(r)), (-q + dG / G - 1 / q).reshape(np.shape(r))


radius, radius_w = gauss(120, 11.0)
shell = 4 * np.pi * radius**2 * radius_w
t_nodes, t_weights = gauss(40, 1.0)


def noninteracting_parts(g):
    """Ts and EH + Ex of the scaled density on a fixed grid (EH + Ex = EH/2)."""
    n, logder = density(g * radius)
    n = g**3 * n
    Ts = np.sum(shell * n * (g * logder)**2) / 8
    inner = radius[:, None] * t_nodes
    n_inner = g**3 * density(g * inner)[0]
    charge = (4 * np.pi * inner**2 * n_inner) @ t_weights * radius
    EH = np.sum(shell * n * charge / radius)
    return Ts, EH / 2


assert abs(np.sum(shell * density(radius)[0]) - 2) < 1e-9
mean_r2 = np.sum(shell * density(radius)[0] * radius**2)
assert abs(T_exact + V_exact + 0.5 * OMEGA**2 * mean_r2 - E_exact) < 1e-8

# ---------- correlated basis r^k R^2m (r.R)^2p times a fixed Gaussian ----------
DEGREE = 12
powers = np.array([(k + 2 * p, 2 * m + 2 * p, 2 * p)
                   for p in range(4) for m in range(7) for k in range(13)
                   if k + 2 * m + 4 * p <= DEGREE], dtype=float)
(rn, rw), (Rn, Rw), (cn, cw) = gauss(48, 16.0), gauss(32, 8.5), gauss(16, 1.0)
r, R, c = [a.ravel() for a in np.meshgrid(rn, Rn, cn, indexing="ij")]
weight = (rw[:, None, None] * Rw[None, :, None] * cw[None, None, :]).ravel()
envelope = np.sqrt(weight) * r * R * np.exp(-r**2 / 8 - R**2 / 2)
pr, pR, pc = powers.T
raw = envelope[:, None] * r[:, None]**pr * R[:, None]**pR * c[:, None]**pc
raw /= np.linalg.norm(raw, axis=0)
left, sing, right = np.linalg.svd(raw, full_matrices=False)
keep = sing > 1e-7 * sing[0]
basis = left[:, keep]
to_basis = right[keep].T / sing[keep]
d_r = (raw * (pr / r[:, None] - r[:, None] / 4)) @ to_basis
d_R = (raw * (pR / R[:, None] - R[:, None])) @ to_basis
d_c = (raw * (pc / c[:, None])) @ to_basis
angular = (1 - c**2) * (1 / r**2 + 0.25 / R**2)
T_mat = d_r.T @ d_r + 0.25 * d_R.T @ d_R + d_c.T @ (angular[:, None] * d_c)
V_mat = basis.T @ (basis / r[:, None])
del raw, left, d_r, d_R, d_c

# one-body functions of the squared radius: potential shapes, then free probes
shapes = [lambda q: q] + [lambda q, b=b: np.exp(-b * q)
                          for b in (0.03, 0.08, 0.2, 0.5, 1.0)]
probes = [lambda q: q**2, lambda q: np.exp(-0.3 * q)]
r1_sq = R**2 + r**2 / 4 + r * R * c
r2_sq = R**2 + r**2 / 4 - r * R * c


def one_body(f):
    return basis.T @ ((f(r1_sq) + f(r2_sq))[:, None] * basis)


shape_mats = np.array([one_body(f) for f in shapes])
probe_mats = np.array([one_body(f) for f in probes])


def constrained_search(g, coupling=1.0):
    """min <T + coupling*V> at density n_g; returns value, <T>, probe errors."""
    weighted_density = shell * g**3 * density(g * radius)[0]
    target = np.array([np.sum(weighted_density * f(radius**2)) for f in shapes])

    def objective(coeff):
        H = T_mat + coupling * V_mat + np.tensordot(coeff, shape_mats, 1)
        energy, states = eigh(0.5 * (H + H.T))
        elements = (shape_mats @ states[:, 0]) @ states
        gradient = elements[:, 0] - target
        excited = elements[:, 1:]
        hessian = 2 * (excited / (energy[0] - energy[1:])) @ excited.T
        return energy[0] - coeff @ target, gradient, hessian, states[:, 0]

    coeff = np.zeros(len(shapes))
    coeff[0] = 0.5 * OMEGA**2 * g**4
    value, gradient, hessian, state = objective(coeff)
    converged = False
    for _ in range(40):
        step = -np.linalg.pinv(hessian, rcond=1e-11) @ gradient
        if abs(gradient @ step) < 1e-11:
            converged = True
            break
        trial = objective(coeff + step)
        while trial[0] < value - 1e-10:     # keep the concave ascent monotone
            step = step / 2
            trial = objective(coeff + step)
        coeff = coeff + step
        value, gradient, hessian, state = trial
    assert converged
    wanted = np.array([np.sum(weighted_density * f(radius**2)) for f in probes])
    found = np.array([state @ P @ state for P in probe_mats])
    return value, state @ T_mat @ state, np.abs(found / wanted - 1)


# ---------- direct side ----------
Ts, EHx = noninteracting_parts(1.0)
Tc, Uc = T_exact - Ts, V_exact - EHx
Ec = Tc + Uc
assert Tc > 0 and Uc < Ec < 0

# ---------- scaling side ----------
gammas = [0.90, 0.95, 1.00, 1.05, 1.10]
F, T_min, Ec_g, gap, probe_error = {}, {}, {}, {}, 0.0
for g in gammas:
    F[g], T_min[g], errors = constrained_search(g)
    Ts_g, EHx_g = noninteracting_parts(g)
    assert abs(Ts_g - g**2 * Ts) < 1e-8 and abs(EHx_g - g * EHx) < 1e-8
    assert errors[0] < 1e-3 and errors[1] < 1e-4   # finite potential expansion
    probe_error = max(probe_error, errors.max())
    Ec_g[g] = F[g] - Ts_g - EHx_g
    gap[g] = g**2 * T_exact + g * V_exact - F[g]


def slope(f):
    """Five-point derivative at g = 1 with spacing 0.05."""
    return (f[0.90] - 8 * f[0.95] + 8 * f[1.05] - f[1.10]) / (12 * 0.05)


D = slope(Ec_g)
dF = slope(F)
Tc_scaling = D - Ec_g[1.00]
Uc_scaling = 2 * Ec_g[1.00] - D

# ---------- tests of the result and of the steps leading to it ----------
assert abs(F[1.00] - T_exact - V_exact) < 1e-7
assert abs(dF - 2 * T_exact - V_exact) < 1e-5      # stencil error is about 1e-6
assert abs(Tc_scaling - Tc) < 1e-5
assert abs(Uc_scaling - Uc) < 1e-5
assert all(gap[g] > 1e-6 for g in gammas if g != 1.00)
gap_ratio = (gap[0.90] + gap[1.10]) / (gap[0.95] + gap[1.05])
assert abs(gap_ratio - 4) < 0.2                    # quadratic growth
shift = {g: T_min[g] - g**2 * T_exact for g in gammas}
shift_ratio = (shift[1.10] - shift[0.90]) / (shift[1.05] - shift[0.95])
assert abs(shift_ratio - 2) < 0.15                 # linear growth
F_weak = constrained_search(1.0, coupling=1 / 1.10)[0]
assert abs(1.10**2 * F_weak - F[1.10]) < 1e-6

# ---------- output ----------
eV = HARTREE_EV
zJ = HARTREE_EV * elementary_charge * 1e21
print(f"oscillator quantum hbar*omega        = {OMEGA * eV:.4f} eV")
print(f"Bohr radius a0                       = {BOHR_NM:.6f} nm")
print(f"rms distance of an electron          = {np.sqrt(mean_r2 / 2) * BOHR_NM:.5f} nm")
print(f"number of basis functions kept       = {basis.shape[1]}")
print("Direct side, exact wavefunction")
print(f"total energy                         = {E_exact * eV:.4f} eV")
print(f"<T> interacting                      = {T_exact * eV:.5f} eV")
print(f"<V> interacting                      = {V_exact * eV:.5f} eV")
print(f"Ts                                   = {Ts * eV:.5f} eV")
print(f"EH                                   = {2 * EHx * eV:.5f} eV")
print(f"Ex                                   = {-EHx * eV:.5f} eV")
print(f"EH + Ex                              = {EHx * eV:.5f} eV")
print(f"Tc direct                            = {Tc * eV:.5f} eV")
print(f"Uc direct                            = {Uc * eV:.5f} eV")
print(f"Ec direct                            = {Ec * eV:.5f} eV")
print("Scaling side: gamma, F, Ec, gap g(gamma), <T>_min - gamma^2 <T>, all in eV")
for g in gammas:
    print(f"{g:.2f}  {F[g] * eV:.5f}  {Ec_g[g] * eV:.5f}  "
          f"{abs(gap[g]) * eV:.5f}  {shift[g] * eV:+.5f}")
print(f"gap ratio, spacing 0.10 over 0.05    = {gap_ratio:.3f}")
print(f"<T> shift ratio, 0.10 over 0.05      = {shift_ratio:.3f}")
print(f"largest relative free-moment error   = {probe_error:.1e}")
print(f"gamma^2 f(1/gamma) at gamma = 1.10   = {1.10**2 * F_weak * eV:.5f} eV")
print(f"dF/dgamma at 1, numerical            = {dF * eV:.4f} eV")
print(f"2<T> + <V>, exact wavefunction       = {(2 * T_exact + V_exact) * eV:.4f} eV")
print(f"D = dEc/dgamma at 1, numerical       = {D * eV:.4f} eV")
print(f"2 Tc + Uc, direct                    = {(2 * Tc + Uc) * eV:.4f} eV")
print(f"Tc from scaling, D - Ec              = {Tc_scaling * eV:.4f} eV")
print(f"Uc from scaling, 2 Ec - D            = {Uc_scaling * eV:.4f} eV")
print(f"Tc from scaling, converted           = {Tc_scaling * zJ:.2f} x 1e-21 J")
print(f"Uc from scaling, converted           = {Uc_scaling * zJ:.2f} x 1e-21 J")
print(f"difference in Tc, scaling - direct   = {(Tc_scaling - Tc) * eV:.1e} eV")
print(f"difference in Uc, scaling - direct   = {(Uc_scaling - Uc) * eV:.1e} eV")
print("every check passed")
```

Printed output:

```
oscillator quantum hbar*omega        = 13.6057 eV
Bohr radius a0                       = 0.052918 nm
rms distance of an electron          = 0.09974 nm
number of basis functions kept       = 83
Direct side, exact wavefunction
total energy                         = 54.4228 eV
<T> interacting                      = 18.07972 eV
<V> interacting                      = 12.17555 eV
Ts                                   = 17.28591 eV
EH                                   = 28.03454 eV
Ex                                   = -14.01727 eV
EH + Ex                              = 14.01727 eV
Tc direct                            = 0.79381 eV
Uc direct                            = -1.84172 eV
Ec direct                            = -1.04791 eV
Scaling side: gamma, F, Ec, gap g(gamma), <T>_min - gamma^2 <T>, all in eV
0.90  25.59671  -1.02043  0.00586  +0.10991
0.95  27.88224  -1.03471  0.00149  +0.05760
1.00  30.25527  -1.04791  0.00000  -0.00000
1.05  32.71570  -1.06015  0.00152  -0.06276
1.10  35.26342  -1.07154  0.00615  -0.13058
gap ratio, spacing 0.10 over 0.05    = 3.995
<T> shift ratio, 0.10 over 0.05      = 1.998
largest relative free-moment error   = 5.6e-07
gamma^2 f(1/gamma) at gamma = 1.10   = 35.26342 eV
dF/dgamma at 1, numerical            = 48.3350 eV
2<T> + <V>, exact wavefunction       = 48.3350 eV
D = dEc/dgamma at 1, numerical       = -0.2541 eV
2 Tc + Uc, direct                    = -0.2541 eV
Tc from scaling, D - Ec              = 0.7938 eV
Uc from scaling, 2 Ec - D            = -1.8417 eV
Tc from scaling, converted           = 127.18 x 1e-21 J
Uc from scaling, converted           = -295.08 x 1e-21 J
difference in Tc, scaling - direct   = 2.0e-06 eV
difference in Uc, scaling - direct   = -2.0e-06 eV
every check passed
```
